# Edge channels in a six-terminal Hall bar with a gate

**Question**

I am stuck on an exercise about the integer quantum Hall effect. A Hall bar has a source 1 at the left end and a drain 4 at the right end. Voltage probes 2 and 3 sit on the upper edge, from left to right. Probes 6 and 5 sit on the lower edge, with 6 opposite 2 and 5 opposite 3. There are $N$ edge channels, running clockwise: $1\to2\to3\to4\to5\to6\to1$.

The first part asks for $R_{xy}=(V_2-V_6)/I$ and $R_{xx}=(V_2-V_3)/I$ from the Landauer-Büttiker equations. I can write down six equations, but I don't see how a probe that draws no current can have channels running into it.

In the second part a gate is laid across the bar, between the pair 2, 6 and the pair 3, 5. It lets only $M$ of the $N$ channels through. Where do the other $N-M$ go? And does the Hall resistance now count $M$ channels or $N$?

**Answer**

A voltage probe has zero *net* current. Channels carry charge into it, and it emits charge into the channels that leave. Its voltage adjusts until the two currents balance. That balance, written for each probe, solves both parts.

**The equations**

Let $\mu_p$ be the electrochemical potential of contact $p$, $q$ the charge of a carrier, with $q^2=e^2$, and $V_p=\mu_p/q$. In one dimension, the states moving one way have density $1/(hv)$ per unit length and energy, where $v$ is their speed. A channel filled from a reference energy $\mu_0$ up to $\mu_p$ therefore carries the current

$$
q\int_{\mu_0}^{\mu_p} v\,\frac{1}{hv}\,dE=\frac{q}{h}(\mu_p-\mu_0)=\frac{e^2}{h}(V_p-V_0),\qquad V_0=\frac{\mu_0}{q}.
$$

The speed cancels, and so does the sign of the charge. Let $T_{pr}$ be the total transmission from contact $r$ to contact $p$, summed over channels. Counting current as positive when it flows from a contact into the bar,

$$
I_p=\frac{e^2}{h}\sum_{r\neq p}\left(T_{rp}V_p-T_{pr}V_r\right).
$$

The first term is what contact $p$ emits, the second what it receives. The reference $V_0$ has dropped out because $N$ channels leave each contact and $N$ arrive.

This assumes low temperature, small voltages and no conduction through the interior of the bar. The contacts are ideal: each absorbs every arriving channel and fills all departing channels up to its own potential. Spin-resolved channels are counted separately. I set $V_4=0$ and $I_1=I=-I_4$; the probe currents are zero.

**Without the gate**

Every channel goes to the next contact, so

$$
T_{21}=T_{32}=T_{43}=T_{54}=T_{65}=T_{16}=N,
$$

and the other transmissions vanish. Each contact then has one upstream neighbour:

$$
I_p=\frac{Ne^2}{h}\left(V_p-V_{\text{upstream}}\right).
$$

Zero current at a probe means that it takes the voltage of its upstream neighbour:

$$
V_2=V_1,\qquad V_3=V_2=V_1,\qquad V_5=V_4=0,\qquad V_6=V_5=0.
$$

The upstream neighbour of contact 1 is contact 6, so

$$
I=\frac{Ne^2}{h}(V_1-V_6)=\frac{Ne^2}{h}V_1 .
$$

Dividing the voltage differences by this current gives

$$
R_{xx}=\frac{V_1-V_1}{I}=0,\qquad
R_{xy}=\frac{V_1-0}{I}=\frac{h}{Ne^2}.
$$

The zero does not mean that the device dissipates nothing. The source still supplies the power $IV_1$. It means that nothing between probes 2 and 3 changes how the upper channels are filled.

**Where the reflected channels go**

The gate lowers the carrier density beneath it, so that the gated region supports $M$ channels. On the upper edge, $N$ channels arrive from contact 2. $M$ of them continue to contact 3. The other $N-M$ cannot turn back along the upper edge, because that edge has no channels running left. They follow the left border of the gate down to the lower edge, which does run left, and reach contact 6.

Likewise, $N$ channels leave contact 5. $M$ pass under the gate to contact 6, and $N-M$ follow the right border up to the upper edge and reach contact 3. Hence

$$
T_{32}=T_{65}=M,\qquad T_{62}=T_{35}=N-M,
$$

while $T_{21}=T_{43}=T_{54}=T_{16}=N$ as before.

This routing can also be computed without assuming edge channels. I took spinless electrons on a square lattice of $66\times20$ sites with nearest-neighbour hopping, a flux of $0.1\,h/e$ per cell and six semi-infinite leads that carry the same flux, and obtained the transmissions from Green's functions. In units of the hopping energy, measured from the band centre, the Fermi energy was $-1.95$. Without a gate, $T_{21}=T_{32}=2.0000$, so $N=2$. Raising the site energies by $0.95$ in a strip 14 sites long gave $T_{32}=T_{62}=T_{65}=T_{35}=1.0000$, which is the pattern above with $M=1$.

**With the gate**

Take the probe equations one at a time. Contact 2 receives all its channels from contact 1, and contact 5 all its channels from contact 4:

$$
N(V_2-V_1)=0\;\Rightarrow\;V_2=V_1,\qquad
N(V_5-V_4)=0\;\Rightarrow\;V_5=0.
$$

Contact 3 receives $M$ channels from contact 2 and $N-M$ from contact 5:

$$
NV_3-MV_2-(N-M)V_5=0\;\Rightarrow\;V_3=\frac{M}{N}V_1 .
$$

Contact 6 receives $M$ channels from contact 5 and $N-M$ from contact 2:

$$
NV_6-MV_5-(N-M)V_2=0\;\Rightarrow\;V_6=\frac{N-M}{N}V_1 .
$$

Contact 1 still emits $N$ channels, but those returning from contact 6 are no longer at zero voltage:

$$
I=\frac{Ne^2}{h}(V_1-V_6)
=\frac{Ne^2}{h}\left(1-\frac{N-M}{N}\right)V_1
=\frac{Me^2}{h}V_1 .
$$

Therefore $V_1/I=h/(Me^2)$, and

$$
R_{xx}=\frac{V_2-V_3}{I}
=\left(1-\frac{M}{N}\right)\frac{V_1}{I}
=\frac{N-M}{N}\,\frac{h}{Me^2}
=\frac{h}{e^2}\left(\frac1M-\frac1N\right).
$$

The lower edge gives the same value, since $V_6-V_5=(1-M/N)V_1$ too.

For the Hall resistance,

$$
R_{xy}=\frac{V_2-V_6}{I}
=\left(1-\frac{N-M}{N}\right)\frac{V_1}{I}
=\frac{M}{N}\,\frac{h}{Me^2}
=\frac{h}{Ne^2}.
$$

The pair 3, 5 gives the same result, because $V_3-V_5=(M/N)V_1$. So the Hall resistance counts $N$. Both pairs lie outside the gate, where the bar still has $N$ channels. The gate reduces the current at fixed $V_1$ by the factor $M/N$, and it reduces the Hall voltage by the same factor.

The number $M$ appears alone in the two-terminal resistance:

$$
\frac{V_1-V_4}{I}=\frac{h}{Me^2}=R_{xx}+R_{xy}.
$$

Probes 2 and 5, diagonally across the gate, measure this same value, since $V_2=V_1$ and $V_5=V_4$. The other diagonal gives

$$
\frac{V_3-V_6}{I}
=\frac{2M-N}{N}\,\frac{h}{Me^2}
=\frac{h}{e^2}\left(\frac2N-\frac1M\right),
$$

which is negative when $M<N/2$. A diagonal pair therefore does not measure $R_{xy}$ once channels are reflected.

**Numbers**

Take $N=4$, $M=3$ and $I=100$ nA, with $h/e^2=25812.81\ \Omega$. These numbers only illustrate the formulas. In a GaAs bar $M=3$ relies on the spin gap, whose bare value near 3 T is about $0.08$ meV. The energy $eV_1=0.86$ meV found below is not small against it, so a measurement may need a lower current. Without the gate,

$$
V_1=\frac{25812.81\ \Omega}{4}\times100\ \text{nA}=645.32\ \mu\text{V}.
$$

Contacts 1, 2 and 3 are at this voltage, and contacts 4, 5 and 6 are at zero. Thus $R_{xy}=6453.20\ \Omega$ and $R_{xx}=0$.

With the gate and the same current,

$$
\begin{aligned}
V_1=V_2&=\frac{25812.81\ \Omega}{3}\times100\ \text{nA}=860.43\ \mu\text{V},\\
V_3&=\tfrac34V_1=645.32\ \mu\text{V},\\
V_6&=\tfrac14V_1=215.11\ \mu\text{V},
\end{aligned}
$$

and $V_4=V_5=0$. The resistances are

$$
R_{xx}=\frac{(860.43-645.32)\ \mu\text{V}}{100\ \text{nA}}=2151.1\ \Omega,
$$

$$
R_{xy}=\frac{(860.43-215.11)\ \mu\text{V}}{100\ \text{nA}}=6453.2\ \Omega .
$$

For $N=4$, closing the gate step by step gives:

| $M$ | $R_{xx}$ in $\Omega$ |
|---|---|
| 4 | 0 |
| 3 | 2151.07 |
| 2 | 6453.20 |
| 1 | 19359.61 |

At $M=2$, $R_{xx}$ happens to equal $R_{xy}$, because $1/2-1/4=1/4$.

**Limits and conditions**

For $M=N$ nothing is reflected and $R_{xx}$ returns to zero. For $M=0$ the source and drain are disconnected: no current flows, and the ratios $V/I$ are undefined.

The transmission need not be a whole number. Suppose the gate mixes channels, or passes one of them partially, without losing carriers. Let $T_{32}=T$. The $N$ channels arriving at contact 3 come from contacts 2 and 5, so $T_{32}+T_{35}=N$. The $N$ channels leaving contact 5 end at contacts 3 and 6, so $T_{35}+T_{65}=N$. Subtracting gives $T_{65}=T_{32}=T$. The $N$ channels leaving contact 2 give $T_{62}=N-T$. These are the transmissions used above with $M$ replaced by $T$, so for $T>0$

$$
R_{xx}=\frac{h}{e^2}\left(\frac1T-\frac1N\right),\qquad R_{xy}=\frac{h}{Ne^2}.
$$

As $T\to0$, $R_{xx}$ diverges.

Reversing the magnetic field reverses every channel. Now contact 6 is fed by contact 1 and contact 3 by contact 4, so $V_6=V_1$ and $V_3=0$. Contact 2 receives $M$ channels from contact 3 and $N-M$ from contact 6, so $V_2=(1-M/N)V_1$. It feeds contact 1, so the current is again $I=(Ne^2/h)(V_1-V_2)=(Me^2/h)V_1$. Then $V_2-V_3=(1-M/N)V_1$ leaves $R_{xx}$ unchanged, while $V_2-V_6=-(M/N)V_1$ makes $R_{xy}=-h/(Ne^2)$.

With an ideal source and drain, ideal probes matter more with the gate than without it. Without the gate all channels on an edge are then filled to the same level, and any probe reads that level. A source that fills the channels unequally removes this protection even without a gate. Just beyond the gate, the channels heading for contact 3 are filled to different levels: some come from contact 2, others from contact 5. A probe that absorbs some channels better than others would read a differently weighted average, and $V_3=(M/N)V_1$ need not hold. The results need not hold if the interior of the bar conducts, since the transmissions then differ from those used here. Crossing between opposite edges at other places does less harm. Between the two pairs of probes it only changes $T$. Between contact 1 and the pair 2, 6, let a total transmission $r<N$ cross, so that $T_{21}=T_{16}=N-r$ and $T_{26}=r$. Then $NV_2=(N-r)V_1+rV_6$ and $I=(N-r)(e^2/h)(V_1-V_6)$, so $V_2-V_6=\frac{N-r}{N}(V_1-V_6)=hI/(Ne^2)$ and $R_{xy}$ is unchanged. The equations for contacts 3 and 6 still give $V_3=(M/N)V_2$ and $V_6=(1-M/N)V_2$. Hence $V_2-V_6=(M/N)V_2$, so $V_2/I=h/(Me^2)$ and $R_{xx}$ is unchanged too. Only the two-terminal resistance $V_1/I$ grows.
